# Strain and the order of the distortion in a GeTe-type crystal

A crystal that couples a distortion $Q$ to a strain $e$ can change discontinuously when it is free to deform, and continuously when its strain is held fixed. This guide derives the condition for that difference. At each **Stop and predict**, write down your answer before reading on.

## 1. Premises

The model is a crystal of the GeTe type with these variables and conventions.

- $Q$ is the shift of the Ge sublattice against the Te sublattice along one fixed axis, divided by a fixed reference length. It is dimensionless, and $Q=0$ is the undistorted structure.
- $e$ is one scalar strain, measured from the stress-free undistorted structure. Positive $e$ means extension. Thermal expansion of the undistorted structure is left out of the model.
- $Q$ and $e$ have the same values at every point of the crystal.
- $F$ is the free energy per reference volume, counted from that of the undistorted, unstrained crystal at the same temperature.
- The undistorted structure has an inversion symmetry that turns $Q$ into $-Q$ and leaves $e$ unchanged.

**Stop and predict.** Which is the lowest-order product of $e$ and $Q$ that this symmetry permits in $F$?

The product $eQ$ changes sign under inversion, while $F$ must not. The product $eQ^2$ keeps its sign, so it is permitted. The model free energy is

$$F(Q,e)=\frac a2Q^2+\frac b4Q^4+\frac c6Q^6+g\,e\,Q^2+\frac C2e^2. \tag{1}$$

Its coefficients satisfy

$$c>0,\qquad C>0,\qquad g\neq0,\qquad a=\alpha(T-T_0),\qquad \alpha>0. \tag{2}$$

The quantities $b,c,g,C,\alpha$ and $T_0$ do not depend on temperature. The sign of $b$ is left open, and so is the sign of $g$.

The stress is $\sigma=\partial F/\partial e$, positive in tension. Two mechanical conditions will be compared:

- **Stress-free:** $\sigma=0$, and the strain adjusts to $Q$.
- **Clamped:** $e=e_0$ at every point, and the stress adjusts to $Q$.

Equilibrium is the global minimum of $F$ over the variables that are free. A transition is called *first order* if the equilibrium value of $Q^2$ jumps as $T$ passes through it. It is called *continuous* if $Q^2$ grows from zero without a jump.

## 2. Let the strain relax

For the stress-free crystal, $F$ has to be minimised over both $Q$ and $e$. This may be done in two stages: first over $e$ at fixed $Q$, then over $Q$. The lowest value over all pairs $(Q,e)$ is the lowest of the values found at each separate $Q$.

At fixed $Q$, setting the stress to zero gives

$$\frac{\partial F}{\partial e}=gQ^2+Ce=0
\quad\Longrightarrow\quad
e^*(Q)=-\frac{g}{C}\,Q^2. \tag{3}$$

The second derivative is $\partial^2F/\partial e^2=C>0$, so $e^*$ is a minimum.

**Stop and predict.** The strain is now proportional to $Q^2$. Which coefficient of $F$ will change when $e^*$ is inserted, and will it rise or fall?

Both strain terms become proportional to $Q^4$. The coupling term is

$$g\,e^*Q^2=-\frac{g^2}{C}Q^4,$$

and the elastic term is

$$\frac C2(e^*)^2=\frac C2\,\frac{g^2}{C^2}Q^4=+\frac{g^2}{2C}Q^4.$$

The elastic cost takes back half of the coupling gain. The sum is

$$-\frac{g^2}{C}Q^4+\frac{g^2}{2C}Q^4=-\frac{g^2}{2C}Q^4. \tag{4}$$

In (1) the quartic coefficient carries a factor $1/4$, so the sum must be written in the same form:

$$-\frac{g^2}{2C}Q^4=\frac14\left(-\frac{2g^2}{C}\right)Q^4.$$

The relaxed free energy is therefore

$$F^*(Q)=\frac a2Q^2+\frac{b^*}4Q^4+\frac c6Q^6,
\qquad
b^*=b-\frac{2g^2}{C}. \tag{5}$$

The coefficient falls for either sign of $g$, because $g$ enters squared. The coefficients $a$ and $c$ are unchanged.

Completing the square in $e$ gives the same result in a second way:

$$F(Q,e)=F^*(Q)+\frac C2\left(e+\frac gCQ^2\right)^2. \tag{6}$$

The last term is the energy stored when the strain differs from its relaxed value. It vanishes at $e=e^*$ and is positive elsewhere.

## 3. Hold the strain fixed

**Stop and predict.** Now put $e=e_0$ in (1), with $e_0$ a constant. Which coefficient changes this time?

The coupling term becomes $ge_0Q^2$, which is quadratic in $Q$. It joins the first term of (1):

$$F(Q,e_0)=\frac{a+2ge_0}{2}\,Q^2+\frac b4Q^4+\frac c6Q^6+\frac C2e_0^2. \tag{7}$$

The last term does not depend on $Q$ and has no influence on the position of the minimum. The clamp shifts the quadratic coefficient and leaves the quartic coefficient at $b$.

The two mechanical conditions thus lead to one and the same form,

$$\varphi(Q)=\frac A2Q^2+\frac\beta4Q^4+\frac c6Q^6, \tag{8}$$

with different entries:

| Condition | $A$ | $\beta$ |
|---|---|---|
| stress-free | $a$ | $b-2g^2/C$ |
| clamped at $e_0$ | $a+2ge_0$ | $b$ |

In both rows $A$ rises linearly with $T$ at the rate $\alpha$. It remains to find how the sign of $\beta$ decides the order of the transition.

## 4. The case $\beta\ge0$

Write $x=Q^2\ge0$. Then

$$\varphi=\frac A2x+\frac\beta4x^2+\frac c6x^3,
\qquad
\frac{d\varphi}{dx}=\frac12\left(A+\beta x+cx^2\right). \tag{9}$$

For $A\ge0$ no term of $\varphi$ is negative, and the cubic term is positive for $x>0$. The global minimum is $x=0$.

For $A<0$ the slope at $x=0$ is negative, so the undistorted state is no longer a minimum. The two roots of $A+\beta x+cx^2$ have the product $A/c<0$, so one of them is positive:

$$x=\frac{-\beta+\sqrt{\beta^2-4Ac}}{2c}. \tag{10}$$

Below this root $\varphi$ falls with $x$, and above it $\varphi$ rises. The root is the global minimum.

**Stop and predict.** What does (10) give when $A$ approaches zero from below?

The square root tends to $\beta$, and the numerator tends to zero. Hence $x\to0$: the distortion starts from zero and the transition is continuous. For $\beta>0$, expanding the square root to first order in $A$ gives

$$x\simeq\frac{-A}{\beta}\qquad(A\to0^-). \tag{11}$$

For $\beta=0$ equation (10) reduces to $x=\sqrt{-A/c}$, which also starts from zero. This is the borderline case, and it belongs to the continuous side.

## 5. The case $\beta<0$

Set $B=-\beta>0$. Taking out a factor $x/2$ gives

$$\varphi=\frac x2\left[A-\frac B2x+\frac c3x^2\right]. \tag{12}$$

**Stop and predict.** The undistorted state has $\varphi=0$. What must the bracket do for a distorted state to have the same energy as the undistorted one, with no state below them?

The bracket must touch zero at some $x>0$ without becoming negative. Completing the square shows where this happens:

$$\varphi=\frac x2\left[\frac c3(x-x_t)^2+A-A_t\right],
\qquad
x_t=\frac{3B}{4c},\qquad A_t=\frac{3B^2}{16c}. \tag{13}$$

To check this, expand the square. The linear term is $-\tfrac{2c}{3}x_tx=-\tfrac B2x$, as (12) requires. The constant is $\tfrac c3x_t^2=\tfrac{3B^2}{16c}$, which the term $-A_t$ removes.

Equation (13) sorts the possibilities:

- For $A>A_t$ the bracket is positive, so $\varphi>0$ for every $x>0$. The undistorted state is the global minimum.
- For $A=A_t$ the energy vanishes at $x=0$ and at $x=x_t$, and is positive at every other $x>0$. Two separate states have equal energy.
- For $A<A_t$ the energy at $x_t$ is negative. The undistorted state has lost.

To find the minimum in the last case, set the derivative in (9) to zero with $\beta=-B$:

$$x_\pm=\frac{B\pm\sqrt{B^2-4Ac}}{2c}. \tag{14}$$

Both roots are real, since $A<A_t<B^2/(4c)$. The energy falls between $x_-$ and $x_+$ and rises above $x_+$. If $x_-$ is positive, the energy rises between $0$ and $x_-$. The candidates for the global minimum are therefore $0$ and $x_+$. A negative value exists at $x_t$, so $x_+$ is the minimum.

**Stop and predict.** As $A$ rises towards $A_t$ from below, does $x_+$ shrink to zero?

Insert $A_t$ into (14). The square root becomes $\sqrt{B^2-\tfrac34B^2}=B/2$, and

$$x_+(A_t)=\frac{B+B/2}{2c}=\frac{3B}{4c}=x_t. \tag{15}$$

The distortion ends at $x_t>0$. Since $x_+$ decreases when $A$ increases, the distorted state has $Q^2\ge x_t$ throughout its range of equilibrium. No equilibrium state has $Q^2$ between $0$ and $x_t$. The transition is first order.

Sections 4 and 5 together prove that, for $c>0$ and $A$ rising through the transition, **the transition is first order if and only if $\beta<0$.**

## 6. The result

Insert the two values of $\beta$ from the table in Section 3. The stress-free transition is first order if and only if

$$\boxed{\,b<\frac{2g^2}{C}\,} \tag{16}$$

while the clamped transition is first order if and only if $b<0$.

**Stop and predict.** For which values of $b$ is the strain responsible for the jump, in the sense that clamping removes it?

Both conditions together divide the values of $b$ into three ranges:

| Range of $b$ | Stress-free | Clamped |
|---|---|---|
| $b<0$ | first order | first order |
| $0\le b<2g^2/C$ | first order | continuous |
| $b\ge2g^2/C$ | continuous | continuous |

The middle row is the strain-driven first-order distortion. Equation (6) shows its origin. At $e=e_0$ the stored energy is

$$\frac C2\left(e_0+\frac gCQ^2\right)^2=\frac C2e_0^2+ge_0Q^2+\frac{g^2}{2C}Q^4.$$

Its quartic part raises the coefficient from $b-2g^2/C$ back to $b$. The clamp withholds the relaxation energy that made the quartic coefficient negative.

## 7. Temperatures, strain and heat

For the stress-free crystal in the first-order range, $B=2g^2/C-b$ and $A=\alpha(T-T_0)$. The condition $A=A_t$ gives the transition temperature

$$T_t=T_0+\frac{3B^2}{16\alpha c}. \tag{17}$$

By (3), the strain jumps on cooling from zero to

$$e_t=-\frac gC\,x_t=-\frac{3gB}{4cC}. \tag{18}$$

**Stop and predict.** Up to which temperature does the distorted state survive as a local minimum on heating?

It survives until the roots (14) merge, at $A=B^2/(4c)$:

$$T_s=T_0+\frac{B^2}{4\alpha c}. \tag{19}$$

On cooling, the undistorted state is a local minimum as long as $A>0$, because the slope of $\varphi$ at $x=0$ is $A/2$. At $A=0$ the energy near $x=0$ is led by $-Bx^2/4<0$, and the minimum is gone. The two states are thus both local minima for $T_0<T<T_s$.

The transition also carries latent heat. At equilibrium the derivatives of $F$ with respect to $Q$ and $e$ vanish, so the temperature derivative of the minimum energy comes from $a$ alone:

$$\frac{dF_{\min}}{dT}=\frac\alpha2Q^2. \tag{20}$$

Entropy is minus this derivative, plus a background common to both states. At $T_t$ the distorted state has the lower entropy, by $\alpha x_t/2$ per volume. The heat absorbed per volume on heating through $T_t$ is

$$L=\frac{\alpha x_tT_t}{2}. \tag{21}$$

For the clamped crystal with $b\ge0$, the transition lies at $A=a+2ge_0=0$:

$$T_c=T_0-\frac{2ge_0}{\alpha}. \tag{22}$$

There $Q^2$ starts from zero. By (20) the entropy does not jump, so the latent heat is zero. The clamp has to supply the stress

$$\sigma=Ce_0+gQ^2. \tag{23}$$

## 8. Numerical illustration: a clamped film

Consider a model GeTe film whose strain is clamped at $e_0=$ 0.1%, next to a stress-free crystal with the same coefficients. All coefficients are assumed, so the results belong to the model:

| Assumed coefficient | Value |
|---|---|
| $b$ | 3 × 10⁷ J/m³ |
| $c$ | 5 × 10⁷ J/m³ |
| $g$ | -1 × 10⁹ J/m³ |
| $C$ | 5 × 10¹⁰ J/m³ |
| $\alpha$ | 10⁵ J/(m³ K) |
| $T_0$ | 600 K |

**Stop and predict.** Calculate $2g^2/C$ and compare it with $b$. Which row of the table in Section 6 applies?

The threshold is $2g^2/C=$ 4.00 × 10⁷ J/m³. The assumed $b$ is positive and lies below it, so the middle row applies: the stress-free crystal jumps and the clamped film does not.

**Stress-free crystal.** The relaxed quartic coefficient is $b^*=$ −1.00 × 10⁷ J/m³. Equations (13) and (17) to (21) give:

- transition temperature $T_t=$ 603.75 K;
- jump of the distortion from zero to $|Q|=$ 0.387;
- jump of the strain from zero to 0.300%;
- upper limit of the distorted state $T_s=$ 605.00 K;
- latent heat $L=$ 4.53 × 10⁶ J/m³.

**Clamped film.** Equation (22) gives $T_c=$ 620.00 K. With $g<0$ and $e_0>0$, the clamp moves the onset upwards from $T_0$.

**Stop and predict.** Each system is now cooled a little below its own transition temperature. In which one does $|Q|$ depend on how far it is cooled, all the way down to zero?

For the film, use (10) with $\beta=b$ and $A=-\alpha(T_c-T)$. For the stress-free crystal, use $x_+$ from (14) with $A=\alpha(T-T_0)$. The results are:

| Cooling below own transition (K) | $\lvert Q\rvert$, clamped film | $\lvert Q\rvert$, stress-free |
|---|---|---|
| 0.1 | 0.0183 | 0.390 |
| 1 | 0.0576 | 0.409 |
| 5 | 0.127 | 0.460 |

Towards the top of the table the film's distortion heads for zero, as (11) requires. The stress-free distortion heads for its finite jump value. At 1 K below $T_c$ the clamp supplies a stress of 4.67 × 10⁷ Pa, by (23).

With the same coefficients in both systems, fixing the strain has turned the model's first-order distortion into a continuous one.